# The Wood-Boring Scalar-Relativistic Radial Equation and Its Cowan-Griffin Counterpart: a program that tests the result

```python
"""Wood-Boring (WB) and Cowan-Griffin (CG) scalar-relativistic radial equations.

Result under test (Hartree atomic units, alpha = 1/c, energy without rest energy):
  -G''/2 + [l(l+1)/(2r^2) + V - alpha^2 (e-V)^2/2] G
         - d * alpha^2 V'/(4M) * (G' - G/r) = e G,   M = 1 + alpha^2 (e-V)/2,
with d = 1 for every l (WB), or d = 1 only for l = 0 (CG).
G is r times the large radial component, V the potential energy of the electron.
For l > 0 the WB-CG difference is produced by the local potential
  W = alpha^2 Lap(V)/(8M) + 3 alpha^4 (V'/M)^2/32   acting on phi = G/sqrt(M).
Model potential: V = -[1 + (Z-1)/(1+r/b)^2]/r ; b = infinity is the bare nucleus.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad

ALPHA = constants.fine_structure
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
STEPS = 3000


def potential(r, Z, b):
    """Potential, its first derivative, and its Laplacian for r > 0."""
    s = 1.0 / (1.0 + r / b)
    charge = 1.0 + (Z - 1.0) * s**2
    slope = charge / r**2 + 2.0 * (Z - 1.0) * s**3 / (b * r)
    laplacian = -6.0 * (Z - 1.0) * s**4 / (b**2 * r)
    return -charge / r, slope, laplacian


def generator(model, ang, energy, r, Z, b, alpha):
    """Matrix A in dy/dx = A y, x = ln r.
    Dirac: y = (G, cF), ang = kappa.  WB or CG: y = (G, dG/dx), ang = l."""
    V, slope, _ = potential(r, Z, b)
    mass = 1.0 + 0.5 * alpha**2 * (energy - V)
    A = np.empty((len(r), 2, 2))
    if model == "Dirac":
        A[:, 0, 0] = -ang
        A[:, 0, 1] = 2.0 * mass * r
        A[:, 1, 0] = -r * (energy - V)
        A[:, 1, 1] = ang
    else:
        keep_darwin = 1.0 if (model == "WB" or ang == 0) else 0.0
        q = keep_darwin * alpha**2 * slope * r / (2.0 * mass)
        A[:, 0, 0] = 0.0
        A[:, 0, 1] = 1.0
        A[:, 1, 0] = (ang * (ang + 1) - 2.0 * r**2 * (energy - V)
                      - (alpha * r * (energy - V))**2 + q)
        A[:, 1, 1] = 1.0 - q
    return A


def nuclear_index(model, l, Z, alpha):
    """Exponent s of G ~ r^s at a point nucleus."""
    if model == "WB" or l == 0:
        return np.sqrt(l * (l + 1) + 1.0 - (alpha * Z)**2)
    return 0.5 + np.sqrt((l + 0.5)**2 - (alpha * Z)**2)


def shoot(model, ang, energy, Z, b, rmax, alpha, steps, keep=False):
    """Outward solution by a fourth-order Magnus method; returns node count or G."""
    x0 = np.log(1e-6 / Z)
    h = (np.log(rmax) - x0) / steps
    x = x0 + h * np.arange(steps)
    shift = np.sqrt(3.0) / 6.0
    A1 = generator(model, ang, energy, np.exp(x + h * (0.5 - shift)), Z, b, alpha)
    A2 = generator(model, ang, energy, np.exp(x + h * (0.5 + shift)), Z, b, alpha)
    om = 0.5 * h * (A1 + A2) + np.sqrt(3.0) / 12.0 * h**2 * (A2 @ A1 - A1 @ A2)
    half_trace = 0.5 * (om[:, 0, 0] + om[:, 1, 1])
    d = 0.5 * (om[:, 0, 0] - om[:, 1, 1])
    square = d**2 + om[:, 0, 1] * om[:, 1, 0]
    root = np.sqrt(np.abs(square)) + 1e-30
    ch = np.where(square > 0, np.cosh(root), np.cos(root))
    sh = np.where(square > 0, np.sinh(root), np.sin(root)) / root
    scale = np.exp(half_trace)
    p11, p12 = scale * (ch + sh * d), scale * sh * om[:, 0, 1]
    p21, p22 = scale * sh * om[:, 1, 0], scale * (ch - sh * d)
    if model == "Dirac":
        u = (np.sqrt(ang**2 - (alpha * Z)**2) + ang) / (alpha**2 * Z)
    else:
        u = nuclear_index(model, ang, Z, alpha)
    g, u, nodes, path = 1.0, float(u), 0, [1.0]
    for a, bb, c, dd in zip(p11.tolist(), p12.tolist(), p21.tolist(), p22.tolist()):
        new = a * g + bb * u
        u = c * g + dd * u
        if new * g < 0.0:
            nodes += 1
        g = new
        if abs(g) > 1e100:
            g *= 1e-100
            u *= 1e-100
        if keep:
            path.append(g)
    return np.array(path) if keep else nodes


def level(model, ang, nodes, Z, b, rmax, alpha=ALPHA, steps=STEPS):
    """Eigenvalue with the given number of nodes, by bisection in ln(-energy)."""
    deep, shallow = np.log(float(Z)**2), np.log(0.02)
    for _ in range(46):
        mid = 0.5 * (deep + shallow)
        if shoot(model, ang, -np.exp(mid), Z, b, rmax, alpha, steps) > nodes:
            shallow = mid
        else:
            deep = mid
    return -np.exp(0.5 * (deep + shallow))


def orbital(model, l, energy, Z, b, rmax):
    """Grid, G on it with the diverging numerical tail removed, and d(ln r)."""
    G = shoot(model, l, energy, Z, b, rmax, ALPHA, STEPS, keep=True)
    x = np.linspace(np.log(1e-6 / Z), np.log(rmax), STEPS + 1)
    r = np.exp(x)
    allowed = energy > potential(r, Z, b)[0] + l * (l + 1) / (2.0 * r**2)
    turn = np.flatnonzero(allowed)[-1]
    rises = np.flatnonzero(np.diff(np.abs(G[turn:])) > 0)
    if rises.size:
        G[turn + rises[0]:] = 0.0
    return r, G, x[1] - x[0]


def coulomb_level(n, k, Z):
    """Closed Coulomb level: k = j+1/2 gives Dirac, k = l+1/2 gives Klein-Gordon."""
    y = ALPHA * Z
    denominator = n - k + np.sqrt(k**2 - y**2)
    return ((1.0 + (y / denominator)**2)**-0.5 - 1.0) / ALPHA**2


# --- Symbolic elimination of the small component from the Dirac pair
r_, c_ = sp.symbols("r c", positive=True)
e_, k_ = sp.symbols("e kappa", real=True)
G_, m_, f_ = [sp.Function(name)(r_) for name in ("G", "M", "phi")]
V_ = e_ - 2 * c_**2 * (m_ - 1)          # this is the definition of M solved for V
dV_ = sp.diff(V_, r_)
small = (G_.diff(r_) + k_ * G_ / r_) / (2 * c_ * m_)
second_dirac = small.diff(r_) - k_ * small / r_ + (e_ - V_) * G_ / c_
pauli_like = (-G_.diff(r_, 2) / 2 + k_ * (k_ + 1) * G_ / (2 * r_**2) + V_ * G_
              - (e_ - V_)**2 * G_ / (2 * c_**2)
              - dV_ / (4 * c_**2 * m_) * (G_.diff(r_) + k_ * G_ / r_) - e_ * G_)
assert sp.simplify(sp.expand(pauli_like + c_ * m_ * second_dirac)) == 0

# --- Symbolic removal of the first derivative by G = sqrt(M) phi
g_ = sp.sqrt(m_) * f_
operator = -g_.diff(r_, 2) / 2 - dV_ / (4 * c_**2 * m_) * (g_.diff(r_) - g_ / r_)
W_ = ((dV_.diff(r_) + 2 * dV_ / r_) / (8 * c_**2 * m_)
      + 3 * dV_**2 / (32 * c_**4 * m_**2))
difference = operator / sp.sqrt(m_) - (-f_.diff(r_, 2) / 2 + W_ * f_)
assert sp.simplify(sp.expand(difference)) == 0

# --- Angular average of kappa from explicit matrices of sigma.L
for l in (1, 2, 3):
    m = np.arange(l, -l - 1, -1.0)
    raise_l = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    sigma_l = np.block([[np.diag(m), raise_l.T], [raise_l, -np.diag(m)]])
    kappas = -1.0 - np.linalg.eigvalsh(sigma_l)
    assert abs(kappas.mean() + 1.0) < 1e-12
    assert np.allclose(kappas * (kappas + 1), l * (l + 1))

# --- Exponents at the nucleus from the limiting matrix of each equation
for model, l in (("WB", 0), ("WB", 1), ("WB", 2), ("CG", 1), ("CG", 2)):
    A = generator(model, l, -1.0, np.array([1e-12]), 80, np.inf, ALPHA)[0]
    exponent = np.linalg.eigvals(A).real.max()
    assert abs(exponent - nuclear_index(model, l, 80, ALPHA)) < 1e-6

print(f"fine-structure constant alpha = {ALPHA:.9f} (dimensionless)")
print(f"nuclear exponent, Z=80, l=1: WB {nuclear_index('WB', 1, 80, ALPHA):.4f}, "
      f"CG {nuclear_index('CG', 1, 80, ALPHA):.4f} (dimensionless)")

# --- Bare nucleus with Z = 80: integrated equations against closed levels
Z = 80
for label, model, ang, nodes, k in (("2s WB", "WB", 0, 1, 1.0),
                                    ("2p1/2 Dirac", "Dirac", 1, 0, 1.0),
                                    ("2p3/2 Dirac", "Dirac", -2, 0, 2.0),
                                    ("2p CG", "CG", 1, 0, 1.5)):
    found = level(model, ang, nodes, Z, np.inf, 60.0 / Z)
    closed = coulomb_level(2, k, Z)
    assert abs(found / closed - 1.0) < 1e-7
    print(f"bare Z=80 {label}: integrated {found:.5f}, closed {closed:.5f} hartree")

# --- Bare nucleus, 2p: leading WB-CG difference and comparison with the centroid
departure = {}
for Z in (10, 20):
    wb, cg = [level(mod, 1, 0, Z, np.inf, 60.0 / Z) for mod in ("WB", "CG")]
    inverse_r4 = quad(lambda t: Z**5 * t**2 * np.exp(-Z * t) / 24 / t**2,
                      0, 60.0 / Z)[0]
    leading = 3.0 / 32.0 * ALPHA**4 * Z**2 * inverse_r4
    assert abs(leading / (ALPHA**4 * Z**6 / 256.0) - 1.0) < 1e-8
    centroid = (coulomb_level(2, 1.0, Z) + 2.0 * coulomb_level(2, 2.0, Z)) / 3.0
    departure[Z] = abs((wb - cg) / leading - 1.0)
    assert 0.0 < cg - centroid < wb - centroid
    print(f"bare Z={Z} 2p: WB-CG {wb - cg:.4e}, alpha^4 Z^6/256 {leading:.4e} hartree")
    print(f"  above Dirac centroid: WB {wb - centroid:.4e}, "
          f"CG {cg - centroid:.4e} hartree")
assert departure[10] < 0.06 and departure[10] < departure[20]

# --- Screened field: order in alpha of the deviation from the Dirac centroid
Z, b = 20, 0.6
errors = {"WB": [], "CG": []}
for factor in (0.5, 0.25):
    a = ALPHA * factor
    lower, upper = [level("Dirac", kap, 0, Z, b, 6.0, a) for kap in (1, -2)]
    for model in errors:
        value = level(model, 1, 0, Z, b, 6.0, a)
        errors[model].append(value - (lower + 2.0 * upper) / 3.0)
order = {mod: np.log2(abs(err[0] / err[1])) for mod, err in errors.items()}
assert abs(order["WB"] - 4.0) < 0.2 and abs(order["CG"] - 2.0) < 0.2
print(f"screened Z={Z}, b={b} bohr, 2p: alpha taken at 1/2 and 1/4 of its value")
print(f"  power of alpha in centroid error: WB {order['WB']:.3f}, "
      f"CG {order['CG']:.3f} (dimensionless)")

# --- Worked example: screened model atom
Z, b, rmax = 80, 0.4, 60.0
electrons = quad(lambda t: -potential(t, Z, b)[2] * t**2, 0, np.inf)[0]
assert abs(electrons - (Z - 1)) < 1e-5
print(f"model atom: Z={Z}, b={b} bohr, screening electrons {electrons:.4f}")

nr = level("CG", 0, 5, Z, b, rmax, alpha=0.0)
wb = level("WB", 0, 5, Z, b, rmax)
dirac = level("Dirac", -1, 5, Z, b, rmax)
assert abs(wb - dirac) < 1e-6 and wb < nr
print(f"6s: nonrelativistic {nr:.6f}, WB=CG {wb:.6f}, Dirac {dirac:.6f} hartree")
print(f"  6s relativistic shift {wb - nr:.6f} hartree = "
      f"{(wb - nr) * HARTREE_EV:.4f} eV")

cg_p = None
for name, l, nodes in (("6p", 1, 4), ("5d", 2, 2)):
    nr = level("CG", l, nodes, Z, b, rmax, alpha=0.0)
    cg = level("CG", l, nodes, Z, b, rmax)
    wb = level("WB", l, nodes, Z, b, rmax)
    low_j = level("Dirac", l, nodes, Z, b, rmax)
    high_j = level("Dirac", -l - 1, nodes, Z, b, rmax)
    centroid = (l * low_j + (l + 1) * high_j) / (2 * l + 1)
    r, G_cg, h = orbital("CG", l, cg, Z, b, rmax)
    _, G_wb, _ = orbital("WB", l, wb, Z, b, rmax)
    V, slope, laplacian = potential(r, Z, b)
    mass = 1.0 + 0.5 * ALPHA**2 * (wb - V)
    product = G_cg * G_wb / np.sqrt(mass) * r * h
    norm = np.sum(product * (1.0 + ALPHA**2 * (0.5 * (wb + cg) - V)))
    density = np.sum(product * ALPHA**2 * laplacian / (8.0 * mass)) / norm
    gradient = np.sum(product * 3.0 * ALPHA**4 * (slope / mass)**2 / 32.0) / norm
    assert density < 0.0 < gradient
    assert abs(density + gradient - (wb - cg)) < 2e-3 * (abs(density) + gradient)
    print(f"{name}: nonrelativistic {nr:.6f}, CG {cg:.6f}, WB {wb:.6f} hartree")
    print(f"  Dirac j=l-1/2 {low_j:.6f}, j=l+1/2 {high_j:.6f}, "
          f"centroid {centroid:.6f} hartree")
    print(f"  WB-CG from levels {wb - cg:.4e} hartree = "
          f"{(wb - cg) * HARTREE_EV * 1000:.4f} meV")
    print(f"  WB-CG from W: density part {density:.4e}, "
          f"gradient part {gradient:.4e}, sum {density + gradient:.4e} hartree")
    print(f"  minus Dirac centroid: CG {cg - centroid:.4e}, "
          f"WB {wb - centroid:.4e} hartree")
    if name == "6p":
        cg_p, G_6p = cg, G_cg
        finer = level("WB", l, nodes, Z, b, rmax, steps=2 * STEPS)
        assert abs(finer - wb) < 1e-6
        print(f"  change of WB 6p on halving the step {abs(finer - wb):.1e} hartree")

# --- Orthogonality of two CG orbitals of the same l
cg_5p = level("CG", 1, 3, Z, b, rmax)
r, G_5p, h = orbital("CG", 1, cg_5p, Z, b, rmax)
V = potential(r, Z, b)[0]
unit = np.sqrt(np.sum(G_5p**2 * r * h) * np.sum(G_6p**2 * r * h))
plain = np.sum(G_5p * G_6p * r * h) / unit
weight = 1.0 + ALPHA**2 * (0.5 * (cg_5p + cg_p) - V)
weighted = np.sum(G_5p * G_6p * weight * r * h) / unit
assert abs(weighted) < 1e-5 and abs(plain) > 10.0 * abs(weighted)
print(f"CG 5p level {cg_5p:.6f} hartree")
print(f"CG 5p-6p overlap: unit weight {plain:.3e}, "
      f"energy-dependent weight {weighted:.1e} (dimensionless)")

print("done: every assertion held")
```

Running it gives:

```
fine-structure constant alpha = 0.007297353 (dimensionless)
nuclear exponent, Z=80, l=1: WB 1.6307, CG 1.8817 (dimensionless)
bare Z=80 2s WB: integrated -904.84778, closed -904.84778 hartree
bare Z=80 2p1/2 Dirac: integrated -904.84778, closed -904.84778 hartree
bare Z=80 2p3/2 Dirac: integrated -817.80750, closed -817.80750 hartree
bare Z=80 2p CG: integrated -843.30905, closed -843.30905 hartree
bare Z=10 2p: WB-CG 1.0873e-05, alpha^4 Z^6/256 1.1077e-05 hartree
  above Dirac centroid: WB 1.9948e-05, CG 9.0749e-06 hartree
bare Z=20 2p: WB-CG 6.7526e-04, alpha^4 Z^6/256 7.0893e-04 hartree
  above Dirac centroid: WB 1.2657e-03, CG 5.9039e-04 hartree
screened Z=20, b=0.6 bohr, 2p: alpha taken at 1/2 and 1/4 of its value
  power of alpha in centroid error: WB 3.996, CG 2.042 (dimensionless)
model atom: Z=80, b=0.4 bohr, screening electrons 79.0000
6s: nonrelativistic -0.829064, WB=CG -1.093327, Dirac -1.093327 hartree
  6s relativistic shift -0.264264 hartree = -7.1910 eV
6p: nonrelativistic -0.528262, CG -0.617545, WB -0.614072 hartree
  Dirac j=l-1/2 -0.709572, j=l+1/2 -0.581514, centroid -0.624200 hartree
  WB-CG from levels 3.4732e-03 hartree = 94.5116 meV
  WB-CG from W: density part -4.1879e-04, gradient part 3.8920e-03, sum 3.4732e-03 hartree
  minus Dirac centroid: CG 6.6546e-03, WB 1.0128e-02 hartree
  change of WB 6p on halving the step 3.7e-10 hartree
5d: nonrelativistic -1.899627, CG -2.054047, WB -2.054963 hartree
  Dirac j=l-1/2 -2.142072, j=l+1/2 -2.001101, centroid -2.057489 hartree
  WB-CG from levels -9.1586e-04 hartree = -24.9218 meV
  WB-CG from W: density part -1.6917e-03, gradient part 7.7580e-04, sum -9.1586e-04 hartree
  minus Dirac centroid: CG 3.4424e-03, WB 2.5266e-03 hartree
CG 5p level -4.744418 hartree
CG 5p-6p overlap: unit weight -4.769e-04, energy-dependent weight -2.4e-09 (dimensionless)
done: every assertion held
```
